# Third-harmonic thermometry with a voltage source: a referee's comment: test program

```python
"""
Three-omega signal of a heater driven through a series impedance.
Result under test (peak phasors, x(t) = Re sum x_n exp(i n w t)):
    V3 = (1/2) alpha R0 T2 I1 * Zs(3w) / (Rbar + Zs(3w))
V3: third harmonic across the heater; I1: fundamental current;
T2: temperature phasor at 2w; R = R0 (1 + alpha T); Rbar: mean of R;
Zs: series impedance. A current source is the limit |Zs| >> Rbar.
Also tested: the electrothermal feedback on T2 and the error made in
the thermal conductivity when the current-source formula is used.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.special import kv


def phasor(samples, n):
    """Peak phasor of harmonic n from equally spaced samples of one period."""
    angle = 2 * np.pi * np.arange(len(samples)) / len(samples)
    return 2 * np.mean(samples * np.exp(-1j * n * angle))


# ---------- Lumped heater, integrated in time (dimensionless units) ----------
W = 0.5            # angular frequency; heat capacity = conductance = R0 = 1
A = 0.01           # temperature coefficient of resistance


def integrate_lumped(v0, rs, inductance=0.0):
    """Return current, resistance and temperature over one steady period."""
    period = 2 * np.pi / W

    def rhs(t, y):
        r = 1 + A * y[0]
        v = v0 * np.cos(W * t)
        if inductance == 0:
            return [(v / (rs + r))**2 * r - y[0]]
        return [y[1]**2 * r - y[0], (v - (rs + r) * y[1]) / inductance]

    t = 5 * period + period * np.arange(256) / 256
    start = [1.0] if inductance == 0 else [1.0, 0.0]
    sol = solve_ivp(rhs, (0, 6 * period), start, method="DOP853",
                    t_eval=t, rtol=1e-11, atol=1e-13)
    assert sol.success
    temp = sol.y[0]
    res = 1 + A * temp
    if inductance == 0:
        cur = v0 * np.cos(W * t) / (rs + res)
    else:
        cur = sol.y[1]
    return cur, res, temp


def divider_error(v0, rs, inductance=0.0, impedance_harmonic=3):
    cur, res, temp = integrate_lumped(v0, rs, inductance)
    zs = rs + 1j * impedance_harmonic * W * inductance
    emf = 0.5 * A * phasor(temp, 2) * phasor(cur, 1)
    predicted = emf * zs / (res.mean() + zs)
    return abs(phasor(cur * res, 3) / predicted - 1)


# Divider with a resistive source; its error must scale with power.
err_full = divider_error(np.sqrt(2) * 4, 3.0)
err_half = divider_error(np.sqrt(2) * 2, 3.0)
assert err_full < 5e-3
assert 3.7 < err_full / err_half < 4.3

# Inductive series impedance: must be taken at 3w, not at w.
v_ind = np.sqrt(2) * abs(1.5 + 1j * W)
err_z3 = divider_error(v_ind, 0.5, 1.0, 3)
err_z1 = divider_error(v_ind, 0.5, 1.0, 1)
assert err_z3 < 1e-2 and err_z1 > 0.1

# Ideal voltage source: no V3, but a third harmonic in the current.
cur, res, temp = integrate_lumped(np.sqrt(2), 0.0)
emf = 0.5 * A * phasor(temp, 2) * phasor(cur, 1)
assert abs(phasor(cur * res, 3)) < 1e-8 * abs(emf)
err_i3 = abs(phasor(cur, 3) / (-emf / res.mean()) - 1)
assert err_i3 < 1e-2

# Feedback: T2 = Z2 Pbar / (1 - eta A Z2 Pbar / Rbar), R0 = 1.
feedback_rows = []
for rs in (0.0, 0.25, 1.0, 4.0, 1e4):
    v0 = np.sqrt(2) * (1 + rs)
    cur, res, temp = integrate_lumped(v0, rs)
    rbar = res.mean()
    pbar = v0**2 * rbar / (2 * (rbar + rs)**2)
    z2 = 1 / (1 + 2j * W)
    eta = (rs - rbar) / (rs + rbar)
    found = phasor(temp, 2) / (z2 * pbar) - 1
    expected = 1 / (1 - eta * A * z2 * pbar / rbar) - 1
    assert abs(found - expected) < 2e-4   # second order in A*T
    feedback_rows.append((rs, eta, found.real, expected.real))
assert feedback_rows[0][2] < -1e-3 and feedback_rows[-1][2] > 1e-3

# ---------- Line heater on a half-space (SI units) ----------
R0, ALPHA = 50.0, 3e-3
LENGTH, HALF_WIDTH = 1e-3, 5e-6
K_SUB, DIFF, Z_DC = 1.5, 1e-6, 1200.0
V_SOURCE, R_SOURCE = 1.0, 50.0
F_LOW, F_HIGH = 20.0, 200.0
N = 64


def line_impedance(omega):
    """Width-averaged temperature per watt, from the line-source kernel."""
    qb = HALF_WIDTH * np.sqrt(1j * omega / DIFF)

    def kernel(s):     # separation / full width = s^2
        return 4 * s * (1 - s * s) * kv(0, 2 * qb * s * s)

    re = quad(lambda s: kernel(s).real, 0, 1)[0]
    im = quad(lambda s: kernel(s).imag, 0, 1)[0]
    return (re + 1j * im) / (np.pi * LENGTH * K_SUB)


def line_impedance_fourier(omega):
    """The same quantity from the integral over lateral wave number."""
    s = omega * HALF_WIDTH**2 / DIFF

    def kernel(u):
        return np.sinc(u / np.pi)**2 / np.sqrt(u * u + 1j * s)

    total = 0
    for lo, hi in ((0, 1), (1, 100)):
        total += quad(lambda u: kernel(u).real, lo, hi, limit=500)[0]
        total += 1j * quad(lambda u: kernel(u).imag, lo, hi, limit=500)[0]
    return total / (np.pi * LENGTH * K_SUB)


Z_TABLE = {f: {n: line_impedance(2 * np.pi * f * n) for n in (2, 4, 6, 8)}
           for f in (F_LOW, F_HIGH)}
for f in (F_LOW, F_HIGH):
    other = line_impedance_fourier(4 * np.pi * f)
    assert abs(other / Z_TABLE[f][2] - 1) < 1e-4   # cut-off of the integral


def solve_line(f, rs=None, v0=None, i0=None):
    """Nonlinear periodic state; i0 selects an ideal current source."""
    drive = np.cos(2 * np.pi * np.arange(N) / N)
    temp = np.zeros(N)
    for _ in range(60):
        res = R0 * (1 + ALPHA * temp)
        cur = i0 * drive if i0 is not None else v0 * drive / (rs + res)
        power = np.fft.rfft(cur**2 * res)
        heat = np.zeros_like(power)
        heat[0] = Z_DC * power[0]
        for n, z in Z_TABLE[f].items():
            heat[n] = z * power[n]
        new = np.fft.irfft(heat, N)
        change = np.max(abs(new - temp))
        temp = new
    assert change < 1e-11
    res = R0 * (1 + ALPHA * temp)
    cur = i0 * drive if i0 is not None else v0 * drive / (rs + res)
    out = {"I1": phasor(cur, 1), "I3": phasor(cur, 3),
           "V1": phasor(cur * res, 1), "V3": phasor(cur * res, 3),
           "T2": phasor(temp, 2), "Tdc": temp.mean(), "Rbar": res.mean()}
    out["Rmeas"] = (out["V1"] / out["I1"]).real
    out["P"] = 0.5 * abs(out["I1"])**2 * out["Rmeas"]
    out["naive"] = 2 * out["V3"] / (ALPHA * R0 * out["I1"])
    return out


def conductivity(z_low, z_high):
    slope = (z_high - z_low).real / np.log(F_HIGH / F_LOW)
    return -1 / (2 * np.pi * LENGTH * slope)


volt = {f: solve_line(f, R_SOURCE, V_SOURCE) for f in (F_LOW, F_HIGH)}
for s in volt.values():
    s["fixed"] = s["naive"] * (s["Rmeas"] + R_SOURCE) / R_SOURCE
    assert abs(s["fixed"] / s["T2"] - 1) < 5e-3
    assert abs(s["naive"] / s["T2"]) < 0.6
i_ref = abs(volt[F_LOW]["I1"])
curr = {f: solve_line(f, i0=i_ref) for f in (F_LOW, F_HIGH)}
for s in curr.values():
    assert abs(s["naive"] / s["T2"] - 1) < 5e-3

k_linear = conductivity(Z_TABLE[F_LOW][2], Z_TABLE[F_HIGH][2])
k_naive = conductivity(*(volt[f]["naive"] / volt[f]["P"]
                         for f in (F_LOW, F_HIGH)))
k_fixed = conductivity(*(volt[f]["fixed"] / volt[f]["P"]
                         for f in (F_LOW, F_HIGH)))
k_current = conductivity(*(curr[f]["naive"] / curr[f]["P"]
                           for f in (F_LOW, F_HIGH)))
# The slope law is a low-frequency limit and feedback is about one percent.
for k in (k_linear, k_fixed, k_current):
    assert abs(k / K_SUB - 1) < 0.03
factor = (volt[F_LOW]["Rbar"] + R_SOURCE) / R_SOURCE
assert abs(k_naive / k_fixed / factor - 1) < 0.02

scan = []
for rs in (0.0, 5.0, 50.0, 500.0, 5000.0):
    s = solve_line(F_LOW, rs, 0.01 * (R0 + rs))
    ratio = abs(s["naive"] / s["T2"])
    rule = rs / (s["Rbar"] + rs)
    from_i3 = -2 * s["I3"] * (s["Rbar"] + rs) / (ALPHA * R0 * s["I1"])
    assert abs(ratio - rule) < 5e-3
    assert abs(from_i3 / s["T2"] - 1) < 1e-2
    scan.append((rs, s, ratio, rule, from_i3))

# ---------- Printed numbers ----------
print("LUMPED HEATER, dimensionless")
print(f"divider error, full / half voltage: {err_full:.2e} / {err_half:.2e}")
print(f"ratio of these errors: {err_full / err_half:.3f}")
print(f"inductive source, error with Zs(3w): {err_z3:.2e}")
print(f"inductive source, error with Zs(w): {err_z1:.3f}")
print(f"ideal voltage source, error of I3 formula: {err_i3:.2e}")
print("feedback: Rs/R0, eta, Re shift of T2 found, predicted")
for row in feedback_rows:
    print(f"  {row[0]:8.2f} {row[1]:7.3f} {row[2]:10.6f} {row[3]:10.6f}")
print("LINE HEATER, inputs")
print(f"R0 = {R0:.0f} ohm, Rs = {R_SOURCE:.0f} ohm, V0 = {V_SOURCE:.1f} V")
print(f"alpha = {ALPHA:.4f} 1/K, dc thermal resistance = {Z_DC:.0f} K/W")
print(f"length = {LENGTH*1e3:.1f} mm, half-width = {HALF_WIDTH*1e6:.1f} um")
print(f"k = {K_SUB:.2f} W/(m K), diffusivity = {DIFF:.1e} m^2/s")
for f in (F_LOW, F_HIGH):
    s, z = volt[f], Z_TABLE[f][2]
    print(f"VOLTAGE SOURCE at {f:.0f} Hz")
    print(f"  thermal impedance at 2w: {z.real:.2f} {z.imag:+.2f}i K/W")
    print(f"  |I1| = {abs(s['I1'])*1e3:.4f} mA, power = {s['P']*1e3:.4f} mW")
    print(f"  mean rise = {s['Tdc']:.4f} K, Rbar = {s['Rbar']:.4f} ohm")
    print(f"  Re(V1/I1) = {s['Rmeas']:.4f} ohm, |V1| = {abs(s['V1']):.5f} V")
    print(f"  |V3| = {abs(s['V3'])*1e3:.5f} mV, "
          f"|I3| = {abs(s['I3'])*1e6:.4f} uA")
    print(f"  |T2| true, naive, corrected: {abs(s['T2']):.4f}, "
          f"{abs(s['naive']):.4f}, {abs(s['fixed']):.4f} K")
s = curr[F_LOW]
print(f"CURRENT SOURCE, same I1, {F_LOW:.0f} Hz: "
      f"|V3| = {abs(s['V3'])*1e3:.5f} mV")
print(f"  |T2| true, from V3: {abs(s['T2']):.4f}, {abs(s['naive']):.4f} K")
print("CONDUCTIVITY from the slope, W/(m K)")
print(f"  linear thermal impedance alone: {k_linear:.4f}")
print(f"  current source, usual formula: {k_current:.4f}")
print(f"  voltage source, usual formula: {k_naive:.4f}")
print(f"  voltage source, corrected: {k_fixed:.4f}")
print(f"  predicted overestimate (Rbar+Rs)/Rs: {factor:.4f}")
print("SCAN at 20 Hz: Rs/ohm, |V3|/mV, |T2|/K, naive/true, rule, T2(I3)/K")
for rs, s, ratio, rule, from_i3 in scan:
    print(f"  {rs:6.0f} {abs(s['V3'])*1e3:8.5f} {abs(s['T2']):7.4f} "
          f"{ratio:7.4f} {rule:7.4f} {abs(from_i3):7.4f}")
print(f"Rs for a 1 percent deficit: {0.99/0.01*volt[F_LOW]['Rbar']:.0f} ohm")
print("all assertions hold")
```

It prints:

```
LUMPED HEATER, dimensionless
divider error, full / half voltage: 1.10e-03 / 2.78e-04
ratio of these errors: 3.955
inductive source, error with Zs(3w): 1.65e-03
inductive source, error with Zs(w): 0.674
ideal voltage source, error of I3 formula: 2.17e-03
feedback: Rs/R0, eta, Re shift of T2 found, predicted
      0.00  -1.000  -0.004881  -0.004902
      0.25  -0.603  -0.002961  -0.002968
      1.00  -0.005  -0.000031  -0.000025
      4.00   0.597   0.002964   0.002972
  10000.00   1.000   0.004996   0.004999
LINE HEATER, inputs
R0 = 50 ohm, Rs = 50 ohm, V0 = 1.0 V
alpha = 0.0030 1/K, dc thermal resistance = 1200 K/W
length = 1.0 mm, half-width = 5.0 um
k = 1.50 W/(m K), diffusivity = 1.0e-06 m^2/s
VOLTAGE SOURCE at 20 Hz
  thermal impedance at 2w: 733.93 -165.88i K/W
  |I1| = 9.9416 mA, power = 2.4999 mW
  mean rise = 2.9999 K, Rbar = 50.4500 ohm
  Re(V1/I1) = 50.5874 ohm, |V1| = 0.50292 V
  |V3| = 0.69811 mV, |I3| = 13.9621 uA
  |T2| true, naive, corrected: 1.8810, 0.9363, 1.8836 K
VOLTAGE SOURCE at 200 Hz
  thermal impedance at 2w: 491.15 -161.35i K/W
  |I1| = 9.9461 mA, power = 2.4999 mW
  mean rise = 2.9999 K, Rbar = 50.4500 ohm
  Re(V1/I1) = 50.5420 ohm, |V1| = 0.50270 V
  |V3| = 0.47987 mV, |I3| = 9.5973 uA
  |T2| true, naive, corrected: 1.2924, 0.6433, 1.2935 K
CURRENT SOURCE, same I1, 20 Hz: |V3| = 1.40984 mV
  |T2| true, from V3: 1.8862, 1.8908 K
CONDUCTIVITY from the slope, W/(m K)
  linear thermal impedance alone: 1.5095
  current source, usual formula: 1.4963
  voltage source, usual formula: 3.0327
  voltage source, corrected: 1.5061
  predicted overestimate (Rbar+Rs)/Rs: 2.0090
SCAN at 20 Hz: Rs/ohm, |V3|/mV, |T2|/K, naive/true, rule, T2(I3)/K
       0  0.00000  1.8545  0.0000  0.0000  1.8501
       5  0.12419  1.8593  0.0900  0.0902  1.8556
      50  0.69811  1.8810  0.4978  0.4978  1.8810
     500  1.29806  1.9036  0.9102  0.9083  1.9075
    5000  1.42013  1.9082  0.9924  0.9900  1.9128
Rs for a 1 percent deficit: 4995 ohm
all assertions hold
```
